## Efficiency of a linearly coupled converter

### Premises and conventions

A converter in a steady state carries two fluxes. The driving process has flux $J_2$ and force $X_2\neq 0$. The driven process, which delivers the output, has flux $J_1$ and force $X_1$. Fluxes and forces are paired so that the total rate of entropy production is

$$\sigma = J_1X_1+J_2X_2 .$$

The derivation rests on three premises.

1. The fluxes are linear in the forces, with constant coefficients:
$$J_1=L_{11}X_1+L_{12}X_2,\qquad J_2=L_{21}X_1+L_{22}X_2 .$$
2. The coefficient matrix is symmetric, $L_{12}=L_{21}$, and $L_{11},L_{22}>0$.
3. The second law holds: $\sigma\ge 0$ for every choice of $X_1$ and $X_2$.

The degree of coupling is defined as

$$q=\frac{L_{12}}{\sqrt{L_{11}L_{22}}} .$$

The converter works when the driven process runs against its own force, $J_1X_1<0$, at the expense of $J_2X_2>0$. The reduced efficiency is the ratio of the two contributions to the entropy production, with the sign reversed:

$$\varphi=-\frac{J_1X_1}{J_2X_2} .$$

### From reduced efficiency to energy efficiency

**Isothermal converter.** Let power $P_{\rm in}$ enter and power $P$ leave, while the difference is released as heat at temperature $T$. Then $\sigma=(P_{\rm in}-P)/T$. With $J_2X_2=P_{\rm in}/T$ and $J_1X_1=-P/T$, the energy efficiency is

$$\eta=\frac{P}{P_{\rm in}}=\varphi .$$

**Heat engine.** Let heat $\dot Q_h$ per unit time leave a reservoir at $T_h$, and let $\dot Q_c=\dot Q_h-P$ enter a reservoir at $T_c<T_h$. The entropy balance of the reservoirs gives

$$\sigma=\frac{\dot Q_c}{T_c}-\frac{\dot Q_h}{T_h}
=\dot Q_h\left(\frac1{T_c}-\frac1{T_h}\right)-\frac{P}{T_c}.$$

Hence one may take $J_2=\dot Q_h$, $X_2=1/T_c-1/T_h$ and $J_1X_1=-P/T_c$. The efficiency follows as

$$\eta=\frac{P}{\dot Q_h}=T_cX_2\,\varphi=\left(1-\frac{T_c}{T_h}\right)\varphi=\eta_C\,\varphi .$$

Both cases are covered by $\eta=\eta_C\varphi$, with the convention $\eta_C=1$ for an isothermal converter. It remains to find $\varphi$.

### The second law bounds the coupling

Completing the square in $X_1$, with $L_{12}=L_{21}$, gives

$$\sigma=L_{11}\left(X_1+\frac{L_{12}}{L_{11}}X_2\right)^2+L_{22}(1-q^2)X_2^2 .$$

The choice $X_1=-L_{12}X_2/L_{11}$ removes the first term. Since $\sigma\ge0$ must hold there too, and $L_{22}>0$,

$$q^2\le 1 .$$

If $q=0$, then $-J_1X_1=-L_{11}X_1^2\le0$ and there is no output. From here on $0<q^2\le1$.

### One variable for the operating point

The driven flux vanishes at the stopping force $X_1^{\rm stop}=-L_{12}X_2/L_{11}$. Measure the force in this unit:

$$u=\frac{X_1}{X_1^{\rm stop}},\qquad X_1=-u\,\frac{L_{12}}{L_{11}}X_2 .$$

Insertion into the flux laws gives

$$J_1=L_{12}X_2(1-u),\qquad J_2=L_{22}X_2(1-q^2u),$$

where $L_{12}^2/L_{11}=q^2L_{22}$ was used in the second expression. The products are therefore

$$-J_1X_1=q^2L_{22}X_2^2\,u(1-u),\qquad J_2X_2=L_{22}X_2^2\,(1-q^2u).$$

The output is positive precisely for $0<u<1$. In this interval $1-q^2u>1-q^2\ge0$, so the input is positive as well. The reduced efficiency is

$$\varphi(u)=\frac{q^2u(1-u)}{1-q^2u},\qquad 0<u<1 .$$

The driving force $X_2$ has cancelled: at a given $u$, the coupling alone fixes $\varphi$.

### Efficiency at maximum power

Hold $X_2$ and the reservoir temperatures fixed and vary the load, that is, $u$. The output power is proportional to $-J_1X_1$, and hence to

$$u(1-u)=\frac14-\left(u-\frac12\right)^2 .$$

Its maximum lies at $u=\frac12$, half the stopping force. There

$$\varphi_P=\frac{q^2/4}{1-q^2/2}=\frac{q^2}{2(2-q^2)} .$$

As $q^2$ grows, the numerator rises and the positive denominator falls, so $\varphi_P$ increases with $q^2$. At $q^2=1$ it equals $\frac12$. Thus

$$\boxed{\;\eta_P=\eta_C\,\frac{q^2}{2(2-q^2)}\le\frac{\eta_C}{2}\;}$$

### Maximum efficiency

Take first $0<q^2<1$ and define

$$s=\sqrt{1-q^2},\qquad w=1-q^2u .$$

As $u$ runs from 0 to 1, $w$ runs from 1 down to $s^2$. From $u=(1-w)/q^2$ and $1-u=(w-s^2)/q^2$,

$$\varphi=\frac{(1-w)(w-s^2)}{q^2w}
=\frac1{q^2}\left(1+s^2-w-\frac{s^2}{w}\right).$$

The identity $w+s^2/w=2s+(w-s)^2/w$ turns this into

$$\varphi=\frac1{q^2}\left[(1-s)^2-\frac{(w-s)^2}{w}\right].$$

Because $w>0$, the subtracted term is non-negative, and it vanishes at $w=s$ alone. This point is admissible, since $s^2<s<1$. The maximum is therefore $(1-s)^2/q^2$. With $q^2=(1-s)(1+s)$ it can be written as

$$\varphi_{\max}=\frac{1-s}{1+s}=\frac{q^2}{(1+s)^2},$$

and so

$$\boxed{\;\eta_{\max}=\eta_C\,\frac{q^2}{\left(1+\sqrt{1-q^2}\right)^2}\;}$$

The operating point follows from $w=s$:

$$u_\eta=\frac{1-s}{q^2}=\frac1{1+s}.$$

For $q^2=1$ the efficiency reduces to $\varphi=u$ on $0<u<1$. Its least upper bound is 1, in agreement with the formula, but it is approached as $u\to1$, where both fluxes and the output power tend to zero. In this case the boxed value is a limit and not an attained maximum.

For $0<q^2<1$, the power at maximum efficiency, relative to the maximum power at the same $X_2$, is

$$\frac{P_\eta}{P_{\max}}=4u_\eta(1-u_\eta)=\frac{4s}{(1+s)^2}.$$

This ratio is below 1, because $(1+s)^2-4s=(1-s)^2>0$. It tends to zero as $s\to0$: under the stated premises, the approach to $\eta_C$ by stronger coupling costs a growing share of the available power.

### Coupling of a thermoelectric leg

Consider a leg with electrical conductance $G$, Seebeck coefficient $S$, and thermal conductance $K$ at zero current. Its cold end is at $T$ and its hot end at $T+\Delta T$. The current $I$ is counted positive when it delivers power $UI$ to a load at voltage $U>0$, and the sign of $S$ is chosen so that the open-circuit voltage is $U=S\,\Delta T$. To first order in $\Delta T$ and $U$, with the Kelvin relation $\Pi=ST$ for the Peltier coefficient,

$$I=G(S\,\Delta T-U),\qquad \dot Q_h=K\,\Delta T+ST\,I .$$

The forces are $X_1=-U/T$ and, to first order, $X_2=\Delta T/T^2$. Substitution gives

$$L_{11}=GT,\qquad L_{12}=L_{21}=GST^2,\qquad L_{22}=T^2(K+GS^2T).$$

With the figure of merit $Z=S^2G/K$,

$$q^2=\frac{GS^2T}{K+GS^2T}=\frac{ZT}{1+ZT}.$$

The boxed efficiencies then hold to leading order in $\Delta T/T$.

### Coupling of a permanent-magnet dc motor

The motor has winding resistance $R$ and viscous friction coefficient $b$. It runs at constant angular speed $\omega$ under a constant voltage $V$, draws current $I$, and delivers torque $\tau$ to its load. The heat from winding and friction is released at one temperature $T$.

Rotation induces the back voltage $k\omega$. The electrical power $k\omega I$ absorbed by this voltage is taken to be converted into mechanical power without loss, so the electromagnetic torque is $kI$ with the same constant $k$. The voltage and torque balances are

$$V=RI+k\omega,\qquad \tau=kI-b\omega .$$

The entropy production is $\sigma=(VI-\tau\omega)/T$. The assignment of fluxes and forces must respect the second premise. Choose

$$J_1=\tau,\quad X_1=-\frac{\omega}{T},\qquad J_2=I,\quad X_2=\frac VT .$$

Elimination of $I$ from the torque balance gives

$$\tau=T\left(\frac{k^2}{R}+b\right)X_1+\frac{Tk}{R}X_2,\qquad
I=\frac{Tk}{R}X_1+\frac TR X_2 .$$

This matrix is symmetric, and

$$q^2=\frac{k^2}{k^2+Rb}.$$

The other assignment, with fluxes $(I,\omega)$ and forces $(V,-\tau)/T$, leads to

$$\begin{pmatrix}I\\ \omega\end{pmatrix}
=\frac{1}{k^2+Rb}\begin{pmatrix}b&-k\\ k&R\end{pmatrix}\begin{pmatrix}V\\-\tau\end{pmatrix}.$$

Its off-diagonal elements have opposite signs, so the second premise fails and the efficiency formulas may not be applied to its coefficients. The squared off-diagonal element divided by the product of the diagonal ones would be $k^2/(Rb)$, which can exceed 1.

In the symmetric form, $u=\omega/\omega_0$, where

$$\omega_0=\frac{kV}{k^2+Rb}$$

is the speed at zero load torque. The powers are

$$P=\tau\omega=\frac{q^2V^2}{R}\,u(1-u),\qquad VI=\frac{V^2}{R}(1-q^2u).$$

At maximum efficiency, $1-q^2u=s$ gives $I=sV/R$, while $\omega=\omega_0/(1+s)$. With $Rb/(k^2+Rb)=s^2$, the two losses are

$$RI^2=\frac{V^2}{R}s^2,\qquad
b\omega^2=\frac{V^2}{R}\,\frac{s^2q^2}{(1+s)^2}=\eta_{\max}\,RI^2 .$$

At this operating point the ratio of friction loss to winding loss equals the maximum efficiency itself.

### Numerical illustration

A model dc motor drives a vacuum pump with an adjustable load torque. The supply voltage is 24 V. The assumed motor parameters are $R$ = 1.2 Ω, $k$ = 0.05 V s (equivalently N m/A) and $b$ = 2 × 10⁻⁵ N m s. They give

- $q^2$ = 0.9905 and $s$ = 0.09751,
- a no-load speed $\omega_0$ = 475 rad/s.

The two operating points follow from $\omega=\omega_0/(1+s)$ and $\omega=\omega_0/2$, with current and torque from the balances above.

| Quantity | Maximum efficiency | Maximum power |
|---|---|---|
| Speed (rad/s) | 433 | 238 |
| Current (A) | 1.95 | 10.1 |
| Load torque (N m) | 0.0888 | 0.500 |
| Input power (W) | 46.8 | 242 |
| Output power (W) | 38.5 | 119 |
| Winding loss (W) | 4.56 | 122 |
| Friction loss (W) | 3.75 | 1.13 |
| Efficiency | 0.822 | 0.491 |

The motor is isothermal, so $\eta_C=1$ and the last row gives $\eta_{\max}$ and $\eta_P$ directly. At maximum efficiency the model motor delivers a fraction 0.324 of its maximum power, equal to $4s/(1+s)^2$.